# Why tert-butyl weakens the first gallium–carbon bond relative to methyl: test program

```python
"""Why is the first Ga-C homolysis energy D1 lower in Ga(tBu)3 than in GaMe3?

Result under test, with D1(R) = E(GaR2) + E(R) - E(GaR3):
    D1(Me) - D1(tBu) = S + P + C(tBu) - C(Me)
S : radical stabilisation, CH3 + tBuH -> CH4 + tBu (energy released)
P : closed-shell bond term, E(XtBu) + E(CH4) - E(XMe) - E(tBuH), X = GaH2
C : crowding relief, E(GaR3) + E(GaH2) - E(GaR2) - E(GaH2R), estimated as
    the MM3 interligand energy of GaR3 minus that of GaR2, with general
    combination rules in place of MM3's special C...H parameters
High level: MP2/def2-SVP without p functions on H; C and F 1s and Ga 1s-3p
are frozen, Ga 3d is correlated.
Pair test of C: Hartree-Fock (def2-SVP on Ga, STO-3G on C and H) on HGaR2.
Lengths in angstrom, angles in radians inside the code, energies in kJ/mol.
"""
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize, minimize_scalar
from pyscf import gto, scf, mp, lib
from pyscf.data import elements

lib.num_threads(1)
KJ = sc.physical_constants['Hartree energy'][0] * sc.N_A / 1000
KCAL = sc.calorie
DEG = np.pi / 180
THIRDS = np.arange(3) * 2 * np.pi / 3
# Ga-ligand length and Ga-C-substituent angle (standard values)
SHAPE = {'H': (1.58, 0.0), 'Me': (1.98, 111 * DEG), 'tBu': (2.01, 109.5 * DEG)}


# ---------------------------------------------------------------- geometry
def alkyl(name, angle, cc, ch, turns):
    """Ligand with its bonding atom at the origin, partner towards -z."""
    if name == 'H':
        return ['H'], np.zeros((1, 3))
    s, c = np.sin(angle), np.cos(angle)
    ca, sa = np.cos(THIRDS), np.sin(THIRDS)
    u = np.column_stack([s * ca, s * sa, -c * np.ones(3)])
    if name == 'Me':
        return ['C'] + ['H'] * 3, np.vstack([np.zeros((1, 3)), ch * u])
    p = np.column_stack([c * ca, c * sa, s * np.ones(3)])
    q = np.column_stack([-sa, ca, np.zeros(3)])
    t = (np.asarray(turns)[:, None] + THIRDS)[..., None]
    around = np.cos(t) * p[:, None] + np.sin(t) * q[:, None]
    hyd = (cc * u)[:, None] + ch * (-np.cos(111 * DEG) * u[:, None]
                                    + np.sin(111 * DEG) * around)
    points = np.vstack([np.zeros((1, 3)), cc * u, hyd.reshape(9, 3)])
    return ['C'] * 4 + ['H'] * 9, points


def arm(name, length, angle, azimuth=0.0, cc=1.54, ch=1.09, twist=0.0,
        turns=(0, 0, 0), tilt=0.0):
    """Ligand placed at 'length' from the origin in the xy plane."""
    symbols, pts = alkyl(name, angle, cc, ch, turns)
    x = pts[:, 0] * np.cos(twist) - pts[:, 1] * np.sin(twist)
    y = pts[:, 0] * np.sin(twist) + pts[:, 1] * np.cos(twist)
    z = pts[:, 2]
    y, z = (y * np.cos(tilt) - z * np.sin(tilt),
            y * np.sin(tilt) + z * np.cos(tilt))
    out = np.array([np.cos(azimuth), np.sin(azimuth), 0.0])
    side = np.array([np.sin(azimuth), -np.cos(azimuth), 0.0])
    up = np.array([0.0, 0.0, 1.0])
    return symbols, length * out + np.column_stack([x, y, z]) @ np.array(
        [up, side, out])


def molecule(centre, arms):
    atoms = [] if centre is None else [(centre, [0.0, 0.0, 0.0])]
    for symbols, pts in arms:
        atoms += [(s, r.tolist()) for s, r in zip(symbols, pts)]
    return atoms


def ligands(name, n, v, ch=1.09, stretch=0.0, opening=120 * DEG):
    """n equal ligands on Ga; v holds a twist and three methyl turns each."""
    length, angle = SHAPE[name]
    return [arm(name, length + stretch, angle, k * opening, ch=ch,
                twist=w[0], turns=w[1:])
            for k, w in enumerate(np.reshape(v, (n, 4)))]


def hydrogens(azimuths):
    return [arm('H', *SHAPE['H'], azimuth=a) for a in azimuths]


def mono(name, tilt=0.0):
    """H2Ga-R with R = Me, tBu or H."""
    return molecule('Ga', [arm(name, *SHAPE[name], tilt=tilt)]
                    + hydrogens(THIRDS[1:]))


# ------------------------------------------------- MM3 interligand energy
EPS = {'C': 0.027, 'H': 0.020}     # kcal/mol
RVDW = {'C': 2.04, 'H': 1.62}      # angstrom
METHYL_BARRIER = 15.0              # kJ/mol, round value


def crowd(name, n, v, stretch=0.0, opening=120 * DEG):
    """Repulsion, attraction and methyl torsion energy in GaRn."""
    # MM3 puts the hydrogen site at 0.923 of the C-H length
    groups = ligands(name, n, v, 0.923 * 1.09, stretch, opening)
    eps = np.sqrt([EPS[s] for s in groups[0][0]])
    rad = np.array([RVDW[s] for s in groups[0][0]])
    pair_eps, pair_rad = np.outer(eps, eps), rad[:, None] + rad
    rep = att = 0.0
    for a in range(n):
        for b in range(a):
            d = groups[a][1][:, None] - groups[b][1][None]
            x = np.sqrt((d ** 2).sum(-1)) / pair_rad
            rep += (pair_eps * 1.84e5 * np.exp(-12 * x)).sum()
            att -= (pair_eps * 2.25 / x ** 6).sum()
    tors = 0.0
    if name == 'tBu':
        turns = np.reshape(v, (n, 4))[:, 1:]
        tors = 0.5 * METHYL_BARRIER * (1 - np.cos(3 * turns)).sum()
    return np.array([rep * KCAL, att * KCAL, tors])


def relax(name, n):
    """Scan the ligand twists, then relax all torsions from two starts."""
    def energy(v):
        return crowd(name, n, v).sum()
    runs = []
    for sign in (1, -1):
        starts = []
        for t in np.linspace(0, 2 * np.pi / 3, 10, endpoint=False):
            v = np.full((n, 4), 0.05)
            v[:, 0] = t
            v[1, 0] *= sign
            starts.append(v.ravel())
        runs.append(minimize(energy, min(starts, key=energy), method='BFGS',
                             options={'gtol': 0.1, 'maxiter': 35}))
    return min(runs, key=lambda r: r.fun).x


# --------------------------------------------------------- quantum levels
H_BASIS = [b for b in gto.basis.load('def2-svp', 'H') if b[0] == 0]
SVP = {'H': H_BASIS, 'C': 'def2-svp', 'F': 'def2-svp', 'Ga': 'def2-svp'}
SMALL = {'H': 'sto-3g', 'C': 'sto-3g', 'Ga': 'def2-svp'}
CORE = {'H': 0, 'C': 1, 'F': 1, 'Ga': 9}


def run_scf(atoms, spin, basis):
    basis = {s: basis[s] for s in {a[0] for a in atoms}}
    mol = gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)
    mf = (scf.UHF if spin else scf.RHF)(mol)
    mf = mf.density_fit(auxbasis='def2-svp-jkfit')
    mf.conv_tol = 1e-7
    mf.kernel()
    if not mf.converged:          # continue with the second-order solver
        orbitals, occupation = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(orbitals, occupation)
    assert mf.converged
    return mf


def low(atoms, spin=0):
    return run_scf(atoms, spin, SMALL).e_tot * KJ


def mp2_correlation(mf, ncore):
    """Density-fitted MP2 correlation energy (hartree), RHF or UHF."""
    open_shell = mf.mol.spin != 0
    three = lib.unpack_tril(np.vstack([np.array(b)
                                       for b in mf.with_df.loop()]))
    spins = []
    for s in range(2 if open_shell else 1):
        c = mf.mo_coeff[s] if open_shell else mf.mo_coeff
        e = mf.mo_energy[s] if open_shell else mf.mo_energy
        n = mf.mol.nelec[s]
        b = np.matmul(c[:, ncore:n].T, np.matmul(three, c[:, n:]))
        spins.append((b, e[ncore:n], e[n:]))
    if open_shell:
        jobs = [(0, 0, 1.0, 0.0), (1, 1, 1.0, 0.0), (0, 1, 0.0, 1.0)]
    else:
        jobs = [(0, 0, 2.0, 1.0)]
    total = 0.0
    for s, t, same, opposite in jobs:
        (b1, o1, v1), (b2, o2, v2) = spins[s], spins[t]
        flat = b2.reshape(b2.shape[0], -1)
        for i in range(len(o1)):
            g = (b1[:, i].T @ flat).reshape(len(v1), len(o2), len(v2))
            w = g / (o1[i] + o2[None, :, None] - v1[:, None, None]
                     - v2[None, None, :])
            total += opposite * (g * w).sum()
            if same:
                total += same * 0.5 * (w * (g - g.transpose(2, 1, 0))).sum()
    return total


def high(atoms, spin=0):
    mf = run_scf(atoms, spin, SVP)
    ncore = sum(CORE[s] for s, _ in atoms)
    return (mf.e_tot + mp2_correlation(mf, ncore)) * KJ


# --------------------------------------------- radicals and bond partners
ch3 = molecule(None, [arm('Me', 0, 90 * DEG, ch=1.08)])
tbu = molecule(None, [arm('tBu', 0, 98 * DEG, cc=1.49)])
tbu_flat = molecule(None, [arm('tBu', 0, 90 * DEG, cc=1.49)])
methane = molecule('H', [arm('Me', 1.09, 109.47 * DEG)])
isobutane = molecule('H', [arm('tBu', 1.10, 107.9 * DEG, cc=1.53)])
mef = molecule('F', [arm('Me', 1.39, 108.8 * DEG)])
tbuf = molecule('F', [arm('tBu', 1.42, 106.6 * DEG, cc=1.52)])

# the hand-written MP2 against the library's, with exact integrals
mf_fit = run_scf(ch3, 1, SVP)
mf_exact = scf.UHF(mf_fit.mol).run(conv_tol=1e-10)
library = mp.UMP2(mf_exact, frozen=1).kernel()[0]
assert abs(mp2_correlation(mf_fit, 1) - library) < 1e-3

E_ch3, E_tbu = high(ch3, 1), high(tbu, 1)
E_ch4, E_ibu = high(methane), high(isobutane)
E_gah2 = high(molecule('Ga', hydrogens(THIRDS[1:])), 1)
E_game, E_gatbu = high(mono('Me')), high(mono('tBu'))
S = E_ch3 + E_ibu - E_ch4 - E_tbu
P_ga = E_gatbu + E_ch4 - E_game - E_ibu
P_f = high(tbuf) + E_ch4 - high(mef) - E_ibu
D_mono = {'Me': E_gah2 + E_ch3 - E_game, 'tBu': E_gah2 + E_tbu - E_gatbu}
flattening = low(tbu_flat, 1) - low(tbu, 1)
assert 10 < S < 60
# polarity: an electronegative partner must favour the branched carbon
assert P_f < 0 and P_ga > P_f + 20

# ------------------------------------------------------ crowding relief
torsions, lost, pair_hf, pair_qm, pair_mm, low_mono = {}, {}, {}, {}, {}, {}
low_gah3 = low(mono('H'))
for R in ('Me', 'tBu'):
    torsions[R] = {n: relax(R, n) for n in (2, 3)}
    two = crowd(R, 2, torsions[R][2])
    lost[R] = crowd(R, 3, torsions[R][3]) - two
    # one ligand pair, computed by Hartree-Fock in HGaR2
    low_mono[R] = low(mono(R))
    di = molecule('Ga', ligands(R, 2, torsions[R][2]) + hydrogens(THIRDS[2:]))
    pair_hf[R] = low(di) + low_gah3 - 2 * low_mono[R]
    pair_qm[R], pair_mm[R] = pair_hf[R] + two[1], two.sum()
C = {R: lost[R].sum() for R in lost}
D1 = {R: D_mono[R] - C[R] for R in C}

# whole GaMe3 at the high level: does the composite hold?
E_game3 = high(molecule('Ga', ligands('Me', 3, torsions['Me'][3])))
E_game2 = high(molecule('Ga', ligands('Me', 2, torsions['Me'][2])), 1)
D1_me_direct = E_game2 + E_ch3 - E_game3
# the composite leaves out electronic effects of spectator ligands
assert abs(D1_me_direct - D1['Me']) < 15

difference = lost['tBu'] - lost['Me']
strain_part, disp_part = difference[0] + difference[2], difference[1]
net_crowding = difference.sum()
delta = D1['Me'] - D1['tBu']
pair_qm_diff = pair_qm['tBu'] - pair_qm['Me']
pair_mm_diff = pair_mm['tBu'] - pair_mm['Me']
assert pair_hf['tBu'] > pair_hf['Me'] and delta > 0
# one ligand pair; the tolerance is a rough allowance, not a derived error
assert abs(pair_qm_diff - pair_mm_diff) < 12

# ------------------------------------------------- sizes of what is left out
shell = ligands('tBu', 3, torsions['tBu'][3])


def closest(first, last):
    return min(np.linalg.norm(a[:, None] - b[None], axis=-1).min()
               for a, b in [(shell[i][1][first:last], shell[j][1][first:last])
                            for i, j in ((0, 1), (0, 2), (1, 2))])


cc_contact, hh_contact = closest(1, 4), closest(4, 13)
mirror = np.array([2 * 1.09 + cc_contact, 0.0, 0.0])
dimer = methane + [(s, (mirror - np.array(r)).tolist()) for s, r in methane]
contact_low = low(dimer) - 2 * low(methane)
contact_svp = (run_scf(dimer, 0, SVP).e_tot
               - 2 * run_scf(methane, 0, SVP).e_tot) * KJ
assert abs(contact_low - contact_svp) < 4

BOND_K = 1400.0   # kJ/mol/angstrom^2, rough Ga-C stretching constant
v3, v2 = torsions['tBu'][3], torsions['tBu'][2]
stretching = minimize_scalar(
    lambda s: crowd('tBu', 3, v3, s).sum() + 1.5 * BOND_K * s * s,
    bounds=(-0.1, 0.2), method='bounded')
stretch_gain = crowd('tBu', 3, v3).sum() - stretching.fun
opened = (crowd('tBu', 2, v2, opening=126 * DEG) - crowd('tBu', 2, v2)).sum()

rock_zpe = {}
for R in ('Me', 'tBu'):
    step = 0.08
    k_rock = 2 * (low(mono(R, tilt=step)) - low_mono[R]) / step ** 2
    assert k_rock > 0
    sym, pts = alkyl(R, SHAPE[R][1], 1.54, 1.09, (0, 0, 0))
    mass = np.array([elements.MASSES[elements.charge(s)] for s in sym])
    inertia = (mass * (pts[:, 1] ** 2 + pts[:, 2] ** 2)).sum()
    omega = np.sqrt(k_rock * 1000 / sc.N_A
                    / (inertia * sc.atomic_mass * 1e-20))
    rock_zpe[R] = sc.hbar * omega * sc.N_A / 1000   # two rocks of equal stiffness, rigid ligand, fixed C

T = 800.0
factor = np.exp(delta * 1000 / (sc.R * T))
EV = sc.e * sc.N_A / 1000


def show(label, value, unit='kJ/mol', digits=1):
    print(f'{label}: {value:.{digits}f} {unit}')


print('High level: MP2/def2-SVP, no p functions on H')
print('Pair test: HF, def2-SVP on Ga, STO-3G on C and H')
show('Ga-C length used, methyl', SHAPE['Me'][0], 'angstrom', 2)
show('Ga-C length used, tert-butyl', SHAPE['tBu'][0], 'angstrom', 2)
show('D(H2Ga-CH3), high level', D_mono['Me'])
show('D(H2Ga-tBu), high level', D_mono['tBu'])
show('S, radical stabilisation on C-H scale', S)
show('P, bond term for X = GaH2', P_ga)
show('P, bond term for X = F', P_f)
show('S + P for X = GaH2', S + P_ga)
show('S + P for X = F', S + P_f)
for R in ('Me', 'tBu'):
    show(f'MM3 strain relieved, R = {R}', lost[R][0] + lost[R][2])
    show(f'MM3 attraction part of relief, R = {R}', lost[R][1])
    show(f'C, net crowding relief, R = {R}', C[R])
show('tBu minus Me, strain part', strain_part)
show('tBu minus Me, dispersion part', disp_part)
show('tBu minus Me, net crowding term', net_crowding)
show('One pair, tBu minus Me, HF alone', pair_hf['tBu'] - pair_hf['Me'])
show('One pair, tBu minus Me, HF + attraction', pair_qm_diff)
show('One pair, tBu minus Me, MM3', pair_mm_diff)
show('D1(GaMe3), composite', D1['Me'])
show('D1(GaMe3), whole molecule at high level', D1_me_direct)
show('D1(Ga(tBu)3), composite', D1['tBu'])
show('Lowering D1(Me) - D1(tBu)', delta)
show('Lowering in eV', delta / EV, 'eV', 2)
show('Share of S in the lowering', 100 * S / delta, '%', 0)
show('Share of P in the lowering', 100 * P_ga / delta, '%', 0)
show('Share of net crowding', 100 * net_crowding / delta, '%', 0)
show('Closest interligand methyl C...C', cc_contact, 'angstrom', 2)
show('Closest interligand H...H', hh_contact, 'angstrom', 2)
show('CH4 pair at that C...C, HF/STO-3G', contact_low, digits=2)
show('CH4 pair at that C...C, HF/def2-SVP no p on H', contact_svp, digits=2)
show('Ga-C stretch by crowding (MM3)', stretching.x, 'angstrom', 3)
show('Energy gained by that stretch', stretch_gain)
show('Ga(tBu)2, MM3 energy change from 120 to 126 deg', opened)
show('tBu radical, HF/STO-3G: E(planar) - E(used shape)', flattening)
show('Rocking zero-point energy, H2Ga-CH3', rock_zpe['Me'])
show('Rocking zero-point energy, H2Ga-tBu', rock_zpe['tBu'])
show('Temperature for Boltzmann factor', T, 'K', 0)
print(f'exp(lowering/RT): {factor:.1e} (dimensionless)')
print('all tests passed')
```

Output:

```
High level: MP2/def2-SVP, no p functions on H
Pair test: HF, def2-SVP on Ga, STO-3G on C and H
Ga-C length used, methyl: 1.98 angstrom
Ga-C length used, tert-butyl: 2.01 angstrom
D(H2Ga-CH3), high level: 327.4 kJ/mol
D(H2Ga-tBu), high level: 285.0 kJ/mol
S, radical stabilisation on C-H scale: 28.7 kJ/mol
P, bond term for X = GaH2: 13.7 kJ/mol
P, bond term for X = F: -57.2 kJ/mol
S + P for X = GaH2: 42.4 kJ/mol
S + P for X = F: -28.5 kJ/mol
MM3 strain relieved, R = Me: 3.1 kJ/mol
MM3 attraction part of relief, R = Me: -4.6 kJ/mol
C, net crowding relief, R = Me: -1.5 kJ/mol
MM3 strain relieved, R = tBu: 54.2 kJ/mol
MM3 attraction part of relief, R = tBu: -39.8 kJ/mol
C, net crowding relief, R = tBu: 14.4 kJ/mol
tBu minus Me, strain part: 51.1 kJ/mol
tBu minus Me, dispersion part: -35.2 kJ/mol
tBu minus Me, net crowding term: 15.9 kJ/mol
One pair, tBu minus Me, HF alone: 11.9 kJ/mol
One pair, tBu minus Me, HF + attraction: -2.0 kJ/mol
One pair, tBu minus Me, MM3: -1.5 kJ/mol
D1(GaMe3), composite: 328.9 kJ/mol
D1(GaMe3), whole molecule at high level: 327.7 kJ/mol
D1(Ga(tBu)3), composite: 270.6 kJ/mol
Lowering D1(Me) - D1(tBu): 58.3 kJ/mol
Lowering in eV: 0.60 eV
Share of S in the lowering: 49 %
Share of P in the lowering: 24 %
Share of net crowding: 27 %
Closest interligand methyl C...C: 3.25 angstrom
Closest interligand H...H: 2.06 angstrom
CH4 pair at that C...C, HF/STO-3G: 6.15 kJ/mol
CH4 pair at that C...C, HF/def2-SVP no p on H: 6.70 kJ/mol
Ga-C stretch by crowding (MM3): 0.032 angstrom
Energy gained by that stretch: 2.7 kJ/mol
Ga(tBu)2, MM3 energy change from 120 to 126 deg: -2.4 kJ/mol
tBu radical, HF/STO-3G: E(planar) - E(used shape): 5.0 kJ/mol
Rocking zero-point energy, H2Ga-CH3: 10.0 kJ/mol
Rocking zero-point energy, H2Ga-tBu: 2.0 kJ/mol
Temperature for Boltzmann factor: 800 K
exp(lowering/RT): 6.4e+03 (dimensionless)
all tests passed
```
